Density of states of an infinite quantum well and of the bulk

**The question**

Electrons of effective mass m move freely in the x–y plane, over a large area A, and are confined in z between hard walls at z = 0 and z = L. The band is isotropic and parabolic, energies E are measured from its bottom, and each orbital state holds two spins. The bulk crystal used for comparison has the same band and the same zero of energy. Densities of states are per unit energy and per unit volume, and the volume of the well is AL. The algebra is in atomic units (ħ = electron mass = elementary charge = 1), so m is a number of electron masses.

**(a) Find the density of states g_w(E) of the well.**

*Answer.* The wave function is a plane wave in x and y times sin(kz), which vanishes at z = 0. It also vanishes at z = L if sin(kL) = 0, so

k_n = nπ/L, E_n = k_n²/(2m) = n²E_1, E_1 = π²/(2mL²), n = 1, 2, 3, …

The value n = 0 gives no wave function, and −n gives the same state as n. With in-plane wave number q, the total energy is E = E_n + q²/(2m).

Periodic conditions in the plane allow one value of the in-plane wave vector per area (2π)²/A. For a given n, the number of states with energy up to E, both spins included, is the number inside a disc of radius q:

N_n = 2 · A/(4π²) · πq² = Aq²/(2π) = Am(E − E_n)/π.

The last form uses q² = 2m(E − E_n). The derivative with respect to E is Am/π, independent of energy. Division by AL gives the contribution of one open subband,

g0 = m/(πL).

A subband is open when n²E_1 ≤ E, that is, when n ≤ √(E/E_1). Hence

g_w(E) = g0 floor(√(E/E_1)),

where floor(x) is the largest integer not above x. This assigns to the jump at E_n its value just above E_n.

**(b) Find the density of states g_b(E) of the bulk, and express it in units of g0.**

*Answer.* In a volume V there is one wave vector per (2π)³/V. The number of states inside a sphere of radius k is

N = 2 · V/(8π³) · (4π/3)k³ = Vk³/(3π²).

Therefore g_b = (1/V) dN/dE = (k²/π²) dk/dE. From E = k²/(2m) follows dE/dk = k/m, so dk/dE = m/k and

g_b(E) = mk/π² = m√(2mE)/π².

Division by g0 gives

g_b/g0 = (mk/π²)(πL/m) = kL/π.

Since E/E_1 = (k²/2m)(2mL²/π²) = (kL/π)², this ratio is √(E/E_1).

**(c) It is said that the staircase touches the bulk curve "at the top of every step". In what sense is this true?**

*Answer.* With x = √(E/E_1), the two results are

g_w = g0 floor(x), g_b = g0 x.

Because floor(x) ≤ x, with equality only for integer x, the staircase never exceeds the bulk curve. For E > 0 they are equal at x = n, that is, at E = E_n, and nowhere else. There

g_b(E_n) = n g0 = mn/(πL) = g_w(E_n).

The meeting point is the upper corner of the vertical riser, where plateau n begins. Just below E_n the staircase is still at (n − 1)g0. At the high-energy end of plateau n, as E approaches E_(n+1) from below, the staircase is at n g0 while the bulk curve approaches (n + 1)g0. "Top of the step" must therefore mean the top of the riser.

Nor is the contact a tangency. The plateau has zero slope, while the bulk curve crosses the corner with slope

dg_b/dE = g0/(2√(E E_1)) = g0/(2nE_1) at E = E_n.

**(d) How large is the gap between the curves on average, and what happens in a wide well?**

*Answer.* On plateau n, x runs from n to n + 1, and E = E_1x² gives dE = 2E_1x dx. Put x = n + u. The gap is g0u, and its average over energy is

⟨g_b − g_w⟩/g0 = ∫₀¹ u · 2(n + u) du / [(n + 1)² − n²] = (n + 2/3)/(2n + 1).

This equals 1/2 + 1/[6(2n + 1)], so it falls towards half a step as n grows.

The half step has a simple origin. Replace the hard-wall values of k_z by all the values jπ/L, with j any integer, and give each half the weight of a subband. The number of integers with |j| ≤ x is 2 floor(x) + 1, so this set would give floor(x) + 1/2 steps, whose average over a unit interval of x equals that of the bulk value x. The well lacks the j = 0 term, because a sine with k = 0 vanishes everywhere, and this term is worth half a step.

At fixed E the gap is less than g0 = m/(πL), which tends to zero as L grows. Relative to the bulk value it is less than 1/x = π/(kL). In the opposite limit, E < E_1, the well has no states at all while the bulk density is finite.

**(e) Does the meeting survive if the band is isotropic but not parabolic?**

*Answer.* Let the energy be an increasing function of the total wave number k, and suppose that the hard-wall sine states remain, with k² = q² + k_n². The number of states in subband n is still Aq²/(2π), now with q² = k(E)² − k_n². Since k_n is constant, each open subband contributes per volume

(1/L) · (1/2π) d(k²)/dE = (k/(πL)) dk/dE.

There are floor(kL/π) open subbands. The bulk value is (k²/π²) dk/dE, which is kL/π times the contribution of one subband. The comparison is again between floor(kL/π) and kL/π, so the curves still meet at every subband edge.

For E(1 + αE) = k²/(2m) with α > 0, differentiation gives d(k²)/dE = 2m(1 + 2αE). Both densities, taken at the same energy, are larger than the parabolic ones at the same k by the factor 1 + 2αE. The edges move down, and the plateaus slope upwards.

**(f) Evaluate the results for m = 0.067 and L = 20 nm.**

*Answer.* Restoring units with the hartree E_h and the Bohr radius a_0,

E_1 = π²E_h a_0²/(2mL²) = 0.01403 eV.

The step height follows from the product g0E_1 = (m/πL)(π²/2mL²) = π/(2L³):

g0 = π/(2E_1L³) = π/(2 × 0.01403 × 20³) = 0.01399 eV⁻¹ nm⁻³.

This is 1.399 × 10⁻⁵ eV⁻¹ Å⁻³. The edges scale as n², and at each one the staircase and the bulk curve share the value n g0:

- n = 1: 0.0140 eV, 0.0140 eV⁻¹ nm⁻³
- n = 2: 0.0561 eV, 0.0280 eV⁻¹ nm⁻³
- n = 3: 0.1263 eV, 0.0420 eV⁻¹ nm⁻³
- n = 4: 0.2245 eV, 0.0560 eV⁻¹ nm⁻³

Between edges they differ. At 0.1 eV, x = √(0.1/0.01403) = 2.67, so the staircase stands at 2 steps and the bulk curve at 2.67. The average gaps on plateaus 1 to 4 are 0.556, 0.533, 0.524 and 0.519 steps.

**(g) The numbers in (f) resemble a GaAs well between AlGaAs barriers. Take a barrier height V = 0.25 eV and a barrier mass m_b = 0.09. What happens to the meeting, and which other effects matter?**

*Answer.* Measure z from the centre of the well and set q = 0. Outside, the wave decays as exp(−κ|z|), with κ = √(2m_b(V − E)). The wave function and its slope divided by the local mass are continuous at z = L/2. For even states, cos(kz), and odd states, sin(kz), this gives

tan(kL/2) = κm/(k m_b) (even), −cot(kL/2) = κm/(k m_b) (odd).

Since −cot θ = tan(θ − π/2), and arctan(1/y) = π/2 − arctan y for y > 0, both cases combine into

kL = nπ − 2 arctan(k m_b/(κm)).

The arctangent is positive, so kL/π < n and every level falls. If the volume is still AL, the bulk curve at the new edge stands at kL/π < n steps, below the corner. For the barrier chosen here, the bulk curve cuts through each of the first four risers instead of touching its top. For V → ∞ at fixed m_b the arctangent vanishes and the contact at the corner returns. If m_b grows in proportion to V, as it does in a two-band model when the barrier gap widens with V, κ/m_b stays finite and kL/π stays below n.

The in-plane mass changes too. If P is the probability of finding the electron in the barriers, first-order perturbation theory in q² gives

1/m_par = (1 − P)/m + P/m_b.

For n = 4, P = 0.122 and m_par = 0.0692. The level falls from 0.2245 to 0.159 eV, where the bulk curve is at √(0.159/0.01403) = 3.37 steps. The staircase corner, found by adding m_par/m for the four subbands with each mass taken at q = 0, is at 4.06 steps, 20% above the bulk value. For n = 1 the excess is 18%.

Most of this excess comes from the choice of volume. Leaving the mass change aside, the curves would meet at edge n if the width were taken as nπ/k. This width is 23.5 nm for n = 1 and 23.8 nm for n = 4, so the finite well behaves nearly like a hard-walled well about 3.5 nm wider.

The parameters are rough typical values for this material system. The width is on the large side, which puts four hard-wall edges below the barrier top. The finite well binds five levels; above the barrier the sequence of bound subbands ends. Other effects, each added separately to the hard-wall model unless stated otherwise, include these:

- **Nonparabolicity.** With α = 0.6 eV⁻¹, the fourth edge moves to 0.200 eV and the common value there rises from 4 to 4.96 parabolic steps. By part (e) the curves still meet, as long as the band is isotropic. The GaAs conduction band also has a direction-dependent k⁴ term, which makes the contribution of a subband at fixed energy depend on k_n. The meeting is then only approximate: with rough literature coefficients the corner lies about 0.5% above the bulk curve for n = 1 and about 2% above it for n = 4.
- **Lifetime.** A room-temperature mobility of 5000 cm²/Vs corresponds to a transport time of 0.19 ps. Used as a rough stand-in for the lifetime τ, it gives a Lorentzian half width ħ/(2τ) = 0.0017 eV. By symmetry a subband is half open at its own edge, so the smeared staircase passes E_1 to E_4 at 0.53, 1.51, 2.50 and 3.50 steps. The sharp corner, and with it the meeting at the subband edges, is lost.
- **Width fluctuations.** A well thinner by 0.28 nm, roughly one monolayer of GaAs (one plane of Ga and one of As), has its fourth edge 0.006 eV higher with hard walls and 0.004 eV higher with the finite barriers, a larger shift than the lifetime half width. The first two edges shift by less than that half width.
- **Temperature.** At 300 K the thermal energy is 0.026 eV, against E_2 − E_1 = 0.042 eV. The density of states in this model does not change, but a measurement that averages over thermal occupation blurs the steps.
- **Filling.** At zero temperature the second hard-wall subband begins to fill at a sheet density g0L(E_2 − E_1) = 1.18 × 10¹² cm⁻². The closer levels of the finite well lower this to about 0.85 × 10¹² cm⁻². Both figures assume a flat well floor. At such densities the charge of the electrons and of donors outside the well bends the floor by some tens of meV when the donors lie on both sides and by up to about 0.1 eV when they lie on one side, comparable with or larger than the level spacing, so a quantitative threshold needs the Schrödinger and Poisson equations solved together.

The exact meeting at the subband edges is thus a property of hard walls, sharp levels and a band in which every open subband contributes equally at a given energy, as in the isotropic bands treated here. In a well of this kind, with the volume still taken as AL, finite barriers lift the corners above the bulk curve, and broadening rounds them off. The remaining values are in the numerical output.

Numbers as computed

```
band mass: 0.067 electron masses
well width: 20.0 nm
step height: 0.013994 1/(eV nm^3)
step height: 1.3994e-05 1/(eV angstrom^3)
n, E_n (eV), staircase above E_n, bulk at E_n (1/(eV nm^3)):
  1  0.01403  0.013994  0.013994
  2  0.05612  0.027988  0.027988
  3  0.12628  0.041982  0.041982
  4  0.22450  0.055976  0.055976
n, counted staircase, counted bulk (1/(eV nm^3)):
  1  0.01399  0.01399
  2  0.02799  0.02798
  3  0.04198  0.04197
  4  0.05598  0.05595
mean gap on plateaus 1 to 4 (steps), counted: 0.556 0.533 0.524 0.519
at 0.1 eV: staircase 2 steps, bulk 2.670 steps
barrier: 0.25 eV, barrier mass 0.09 electron masses
bound levels in finite well: 5
finite well: n, level (eV), barrier probability,
  in-plane mass (electron masses), corner (steps), bulk (steps):
  1  0.01016  0.0061  0.06710  1.002  0.851
  2  0.04054  0.0248  0.06743  2.008  1.700
  3  0.09070  0.0591  0.06803  3.023  2.543
  4  0.15914  0.1224  0.06916  4.056  3.368
nonparabolicity: 0.6 1/eV
nonparabolic: n, edge (eV), corner = bulk (parabolic steps):
  1  0.01391  1.017
  2  0.05435  2.130
  3  0.11793  3.425
  4  0.20040  4.962
mobility: 5000 cm2/Vs
transport time: 0.190 ps
Lorentzian half width: 0.00173 eV
smeared staircase at E_1 to E_4 (steps): 0.529 1.507 2.503 3.502
width fluctuation: 0.28 nm
edge shifts for thinner well, n = 1 to 4 (eV): 0.00040 0.00161 0.00361 0.00642
thermal energy at 300 K: 0.02585 eV
E_2 - E_1: 0.04209 eV
sheet density filling to E_2: 1.178e+12 1/cm2
```
